**Numerov energy error at a band-edge step on a mesh node**

For one effective mass, a fixed potential and the average potential at the step, the program tests $E_h-E=-(h^2/12)(2\Delta V\psi_0\psi_0'+\Delta V'\psi_0^2)-h^3(\Delta V)^2\psi_0^2/(48c)+O(h^4)$. Here $h$ is the mesh spacing, $c=\hbar^2/2m$, $\Delta$ means right minus left, and $\psi_0,\psi_0'$ are the normalized wavefunction and its slope at the step. Reference energies and local defects come from piecewise Airy functions (for the wavefunction that vanishes at the step, from the exact energy of flat pieces), and the mesh energies come from sparse Numerov eigenproblems. The program asserts the three defects at the step, both error coefficients, and first-order convergence for either one-sided node value. It also asserts the $h^2$ law for a slope jump alone and for the second subband, and fourth order for a smooth field, for a wavefunction that vanishes at the step, and for one-sided matching. In the rough In2O3 example, the averaged-node error falls from 0.754 to 0.194 meV when $h$ is halved from 0.1 to 0.05 nm. The output also sizes neglected device effects, several of which shift the level by more than 10 meV.

## Verification by program

```python
"""
Result under test: Numerov energy error for a potential step on a mesh node.
With the mean potential at the node (same mass on both sides),
  E_h - E = -(h^2/12)*(2*dV*psi*psi' + dV'*psi^2) - h^3*dV^2*psi^2/(48*c) + O(h^4)
h: mesh spacing; c = hbar^2/(2m); dV, dV': jumps (right minus left) of the
potential and its slope; psi, psi': normalized state and its slope at the step.
Oxide: x < 0. Channel: x > 0. Outer walls are hard. Units: eV and nm.
Reference energies come from piecewise Airy functions, not from a mesh.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import splu

mp.mp.dps = 25
KIN0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2, free electron

# Rough typical values for a thin In2O3 channel under a gate oxide
MASS, STEP = 0.2, 2.0               # electron masses; eV
T_OX, T_CH = 3.0, 3.0               # nm
F_CH = 0.1                          # eV/nm, equal to 1 MV/cm
EPS_CH, EPS_OX = 9.0, 18.0
F_OX = F_CH * EPS_CH / EPS_OX
KIN = KIN0 / MASS


def airy_solution(x, energy, edge, slope, kin, wall, value, deriv):
    """Solution and derivative at x, from its value and derivative at wall."""
    a = mp.cbrt(mp.mpf(slope) / kin)
    shift = (mp.mpf(edge) - energy) / slope
    zw, z = a * (wall + shift), a * (x + shift)
    ca = mp.pi * (value * mp.airybi(zw, derivative=1)
                  - deriv / a * mp.airybi(zw))
    cb = mp.pi * (deriv / a * mp.airyai(zw)
                  - value * mp.airyai(zw, derivative=1))
    return (ca * mp.airyai(z) + cb * mp.airybi(z),
            a * (ca * mp.airyai(z, derivative=1)
                 + cb * mp.airybi(z, derivative=1)))


def exact_levels(step, f_ox, f_ch, low, high, kin_ox=KIN, back=None):
    """Model energies; back is an optional finite rear barrier in eV."""
    def mismatch(energy):
        value, deriv = mp.mpf(0), mp.mpf(-1)
        if back is not None:
            decay = mp.sqrt((f_ch * T_CH + back - energy) / KIN0)
            value, deriv = mp.mpf(1), -decay * KIN0 / KIN
        ul, dl = airy_solution(0, energy, step, f_ox, kin_ox,
                               -T_OX, mp.mpf(0), mp.mpf(1))
        ur, dr = airy_solution(0, energy, 0, f_ch, KIN, T_CH, value, deriv)
        return float(ul * dr * KIN - ur * dl * kin_ox)
    grid = np.linspace(low, high, 45)
    vals = [mismatch(e) for e in grid]
    return [brentq(mismatch, grid[i], grid[i + 1], xtol=1e-15, rtol=1e-15)
            for i in range(len(grid) - 1) if vals[i] * vals[i + 1] < 0]


def exact_state(energy, step, f_ox, f_ch):
    """Normalized wavefunction, with its value and slope at the step."""
    def left(x):
        return airy_solution(x, energy, step, f_ox, KIN,
                             -T_OX, mp.mpf(0), mp.mpf(1))

    def right(x):
        return airy_solution(x, energy, 0, f_ch, KIN,
                             T_CH, mp.mpf(0), mp.mpf(-1))
    l0, dl0 = left(0)
    r0 = right(0)[0]
    nodes, wts = np.polynomial.legendre.leggauss(40)
    norm = mp.mpf(0)
    for z, w in zip(nodes, wts):
        xl, xr = -T_OX * (1 - z) / 2, T_CH * (1 + z) / 2
        norm += w * T_OX / 2 * (left(xl)[0] / l0)**2
        norm += w * T_CH / 2 * (right(xr)[0] / r0)**2
    root = mp.sqrt(norm)

    def psi(x):
        return (left(x)[0] / l0 if x <= 0 else right(x)[0] / r0) / root
    return psi, float(1 / root), float(dl0 / l0 / root)


def numerov(h, left, right, guess, node="mean", d=T_OX, t=T_CH):
    """Numerov eigenvalue nearest guess, by inverse iteration."""
    nl, nr = round(d / h), round(t / h)
    x = (np.arange(1, nl + nr) - nl) * h
    i0, n = nl - 1, nl + nr - 1
    vl, vr = float(left(0.0)), float(right(0.0))
    v = np.where(x < 0, left(x), right(x)).astype(float)
    v[i0] = {"oxide": vl, "channel": vr}.get(node, (vl + vr) / 2)
    lap = diags([1.0, -2.0, 1.0], [-1, 0, 1], shape=(n, n)) / h**2
    weight = diags([1 / 12, 10 / 12, 1 / 12], [-1, 0, 1],
                   shape=(n, n)).tolil()
    pot = (weight.tocsr() @ diags([v], [0])).tolil()
    if node == "matched":
        # one-sided quadratic interpolation joined by a continuous derivative
        for k, w in zip(range(-2, 3), (-1/24, 1/4, 7/12, 1/4, -1/24)):
            weight[i0, i0 + k] = w
            pot[i0, i0 + k] = w * v[i0 + k]
        pot[i0 - 1, i0] = vl / 12
        pot[i0 + 1, i0] = vr / 12
    weight = weight.tocsc()
    solver = splu((-KIN * lap + pot - guess * weight).tocsc())
    y = np.ones(n) + 0.1 * x
    for _ in range(35):
        psi = y / np.linalg.norm(y)
        y = solver.solve(weight @ psi)
    return guess + 1 / (psi @ y), x, psi / np.sqrt(h)


def order(coarse, fine):
    return np.log2(abs(coarse / fine))


def ox(x):
    return STEP + F_OX * x


def ch(x):
    return F_CH * x


levels = exact_levels(STEP, F_OX, F_CH, 0.02, 1.8)
E1, E2 = levels[:2]
psi, p0, dp0 = exact_state(E1, STEP, F_OX, F_CH)
dV, dS = -STEP, F_CH - F_OX
coef2 = -(2 * dV * p0 * dp0 + dS * p0**2) / 12
coef3 = -dV**2 * p0**2 / (48 * KIN)

# Local defects of the exact wavefunction in the Numerov equation
def defect(center, h):
    pts = [center - h, center, center + h]
    u = [psi(x) for x in pts]
    f = [((ox(x) if x < 0 else ch(x) if x > 0 else mp.mpf(STEP) / 2)
          - E1) / KIN for x in pts]
    return (u[0] - 2*u[1] + u[2]
            - h**2 / 12 * (f[0]*u[0] + 10*f[1]*u[1] + f[2]*u[2]))


hs = mp.mpf("0.001")
jump_slope = (dV * dp0 + dS * p0) / KIN
tau0 = float(defect(mp.mpf(0), hs) / hs**3)
tau_r = float(defect(hs, hs) / hs**2)
tau_l = float(defect(-hs, hs) / hs**2)
assert abs(tau0 / (jump_slope / 12) - 1) < 1e-4
assert abs(tau_r / (dV * p0 / KIN / 24) - 1) < 1e-4
assert abs(tau_l / (-dV * p0 / KIN / 24) - 1) < 1e-4
smooth_defect_order = order(float(defect(mp.mpf(1), mp.mpf("0.02"))),
                            float(defect(mp.mpf(1), mp.mpf("0.01"))))
assert abs(smooth_defect_order - 6) < 0.05

# Energy errors for four treatments of the node
meshes = [0.1, 0.05, 0.025, 0.0125, 0.00625]
errors = {}
for node in ("mean", "channel", "oxide", "matched"):
    errors[node] = []
    for h in meshes:
        energy, _, wave = numerov(h, ox, ch, E1 - 0.05, node)
        errors[node].append(energy - E1)
mean = errors["mean"]
ord_mean = order(mean[-2], mean[-1])
ord_channel = order(errors["channel"][-2], errors["channel"][-1])
ord_oxide = order(errors["oxide"][-2], errors["oxide"][-1])
ord_matched = order(errors["matched"][2], errors["matched"][3])
assert abs(ord_mean - 2) < 0.05
assert abs(mean[-1] / (coef2 * meshes[-1]**2) - 1) < 0.02
assert abs(ord_channel - 1) < 0.05 and abs(ord_oxide - 1) < 0.05
assert abs(ord_matched - 4) < 0.3
for node, sign in (("channel", -1), ("oxide", 1)):
    slopes = [e / h for e, h in zip(errors[node], meshes)]
    limit = 2 * slopes[-1] - slopes[-2]
    assert abs(limit / (sign * STEP / 2 * p0**2) - 1) < 0.01
rest = [(e - coef2 * h**2) / h**3 for e, h in zip(mean, meshes)]
coef3_num = 2 * rest[-1] - rest[-2]
assert abs(coef3_num / coef3 - 1) < 0.03

# Excited subband
_, q0, dq0 = exact_state(E2, STEP, F_OX, F_CH)
coef2_exc = -(2 * dV * q0 * dq0 + dS * q0**2) / 12
err_exc = numerov(0.00625, ox, ch, E2 - 0.05)[0] - E2
ratio_exc = err_exc / (coef2_exc * 0.00625**2)
assert abs(ratio_exc - 1) < 0.03

# Smooth field, without a step or a change of slope
E_smooth = exact_levels(0, F_CH, F_CH, -0.29, 0.5)[0]
err_smooth = [numerov(h, ch, ch, E_smooth - 0.05)[0] - E_smooth
              for h in (0.1, 0.05)]
ord_smooth = order(*err_smooth)
assert abs(ord_smooth - 4) < 0.1

# Change of slope only
E_kink = exact_levels(0, F_OX, F_CH, -0.14, 0.6)[0]
_, k0, _ = exact_state(E_kink, 0, F_OX, F_CH)
err_kink = numerov(0.025, lambda x: F_OX * x, ch, E_kink - 0.05)[0] - E_kink
ratio_kink = err_kink / (-dS * k0**2 * 0.025**2 / 12)
assert abs(ratio_kink - 1) < 0.02

# Flat pieces of widths 1 and 2 nm whose state vanishes at the step
E_node = KIN * np.pi**2
V_node = KIN * np.pi**2 * (1 - 1 / 4)
err_node = [numerov(h, lambda x: 0 * x, lambda x: V_node + 0 * x,
                    E_node - 0.05, d=1.0, t=2.0)[0] - E_node
            for h in (0.05, 0.025)]
ord_node = order(*err_node)
assert abs(ord_node - 4) < 0.3

# Sizes of neglected effects, with further rough inputs
M_OX, BACK, GAP, GRADE, BREAKDOWN, TEMP = 0.4, 4.0, 2.9, 0.3, 4.0, 300.0
shift_mass = exact_levels(STEP, F_OX, F_CH, 0.02, 1.8,
                          kin_ox=KIN0 / M_OX)[0] - E1
shift_back = exact_levels(STEP, F_OX, F_CH, 0.02, 1.8, back=BACK)[0] - E1
hf = 0.0125
E_base, x, wave = numerov(hf, ox, ch, E1 - 0.05)
assert np.all(wave * np.sign(wave.sum()) > 0)
inside = x > -hf / 2
xs = np.append(x[inside], T_CH)


def ramp(z):
    return STEP * np.clip(0.5 - z / GRADE, 0, 1)


shift_grade = numerov(hf, lambda z: F_OX * z + ramp(z),
                      lambda z: F_CH * z + ramp(z), E1 - 0.05)[0] - E_base
density0 = np.append(wave[inside]**2, 0)
alpha = (1 - MASS)**2 / GAP
shift_band = -alpha * np.trapezoid((E1 - F_CH * xs)**2 * density0, xs) \
    if hasattr(np, "trapezoid") else \
    -alpha * np.trapz((E1 - F_CH * xs)**2 * density0, xs)
density, E_h = density0, E_base
for _ in range(30):
    charge = cumulative_trapezoid(density, xs, initial=0)
    field = F_CH * (1 - charge / charge[-1])
    v_h = cumulative_trapezoid(field, xs, initial=0)
    old = E_h
    E_h, _, w_h = numerov(hf, ox, lambda z: np.interp(z, xs, v_h), old - 0.05)
    density = np.append(w_h[inside]**2, 0)
assert abs(E_h - old) < 1e-8
shift_hartree = E_h - E_base
sheet = sc.epsilon_0 * EPS_CH * F_CH * 1e9 / sc.e          # m^-2
dos = MASS * sc.m_e / (np.pi * sc.hbar**2) * sc.e          # m^-2 eV^-1
kt = sc.k * TEMP / sc.e
fermi = kt * np.log(np.expm1(sheet / (dos * kt)))          # from E1
upper = np.log1p(np.exp((fermi - E2 + E1) / kt)) * dos * kt / sheet
action = float(mp.quad(lambda z: mp.sqrt((ox(z) - E1) / KIN), [-T_OX, 0]))
transmission = np.exp(-2 * action)
width = transmission * (E2 - E1) / (2 * np.pi)

print("Rough In2O3 channel parameters")
print(f"mass {MASS:.2f} m_e; band-edge step {STEP:.2f} eV")
print(f"oxide thickness {T_OX:.1f} nm; channel thickness {T_CH:.1f} nm")
print(f"relative permittivity: channel {EPS_CH:.0f}, oxide {EPS_OX:.0f}")
print(f"field: channel {10*F_CH:.2f}, oxide {10*F_OX:.2f} MV/cm")
print(f"c = hbar^2/(2m) = {KIN:.6f} eV nm^2")
print(f"Airy subbands: E1 = {E1:.8f} eV, E2 = {E2:.8f} eV")
print(f"psi(0) = {p0:.6f} nm^-1/2; psi'(0) = {dp0:.6f} nm^-3/2")
print(f"jumps: dV = {dV:.2f} eV, dV' = {dS:.3f} eV/nm")
print(f"h^2 coefficient: {1000*coef2:.5f} meV/nm^2")
print(f"  from potential jump: {-1000*dV*p0*dp0/6:.5f} meV/nm^2")
print(f"  from slope jump: {-1000*dS*p0**2/12:.5f} meV/nm^2")
print(f"h^3 coefficient: formula {1000*coef3:.4f}, "
      f"mesh {1000*coef3_num:.4f} meV/nm^3")
print("Local defects, h = 0.001 nm")
print(f"tau_0/h^3 = {tau0:.6f} nm^-7/2")
print(f"tau_-1/h^2, tau_+1/h^2 = {tau_l:.6f}, {tau_r:.6f} nm^-5/2")
print(f"defect order away from step = {smooth_defect_order:.3f}")
print("Energy errors E_h-E1 in meV; h in nm")
print("h        mean      h^2 law   channel    oxide      matched")
for i, h in enumerate(meshes):
    print(f"{h:.5f} {1000*mean[i]:9.6f} {1000*coef2*h*h:9.6f} "
          f"{1000*errors['channel'][i]:10.5f} "
          f"{1000*errors['oxide'][i]:10.5f} "
          f"{1000*errors['matched'][i]:11.3e}")
print(f"orders: mean {ord_mean:.3f}, channel {ord_channel:.3f}, "
      f"oxide {ord_oxide:.3f}")
print(f"order of matched scheme, h=0.025 to 0.0125 nm: {ord_matched:.3f}")
print(f"mesh for 0.1 meV by h^2 law: {np.sqrt(1e-4/abs(coef2)):.4f} nm")
print(f"smooth-field errors, h=0.1,0.05 nm: {1000*err_smooth[0]:.3e}, "
      f"{1000*err_smooth[1]:.3e} meV")
print(f"smooth-field order = {ord_smooth:.3f}")
print(f"order when psi vanishes at step = {ord_node:.3f}")
print(f"error/h^2 law: slope jump only {ratio_kink:.5f}, E2 {ratio_exc:.5f}")
print("Neglected effects, rough estimates")
print(f"oxide mass {M_OX:.1f} m_e: shift {1000*shift_mass:.2f} meV")
print(f"rear barrier {BACK:.1f} eV, outer mass 1 m_e: "
      f"shift {1000*shift_back:.2f} meV")
print(f"Hartree screening, one subband: shift {1000*shift_hartree:.2f} meV")
print(f"interface ramp {GRADE:.1f} nm: shift {1000*shift_grade:.2f} meV")
print(f"nonparabolicity {alpha:.3f} /eV: shift {1000*shift_band:.2f} meV")
print(f"WKB transmission {transmission:.2e}; level width {1000*width:.2e} meV")
print(f"sheet density {sheet/1e4:.3e} cm^-2; temperature {TEMP:.0f} K")
print(f"kT = {1000*kt:.2f} meV; Fermi level minus E1 = {1000*fermi:.2f} meV")
print(f"E2 filling / total density = {upper:.2e}")
print(f"oxide field / rough breakdown field ({BREAKDOWN:.0f} MV/cm) = "
      f"{10*F_OX/BREAKDOWN:.3f}")
print("tests ok")
```

It prints:

```
Rough In2O3 channel parameters
mass 0.20 m_e; band-edge step 2.00 eV
oxide thickness 3.0 nm; channel thickness 3.0 nm
relative permittivity: channel 9, oxide 18
field: channel 1.00, oxide 0.50 MV/cm
c = hbar^2/(2m) = 0.190499 eV nm^2
Airy subbands: E1 = 0.29809169 eV, E2 = 0.81146108 eV
psi(0) = 0.283119 nm^-1/2; psi'(0) = 0.844141 nm^-3/2
jumps: dV = -2.00 eV, dV' = 0.050 eV/nm
h^2 coefficient: 79.32997 meV/nm^2
  from potential jump: 79.66395 meV/nm^2
  from slope jump: -0.33398 meV/nm^2
h^3 coefficient: formula -35.0641, mesh -35.0717 meV/nm^3
Local defects, h = 0.001 nm
tau_0/h^3 = -0.732341 nm^-7/2
tau_-1/h^2, tau_+1/h^2 = 0.123849, -0.123849 nm^-5/2
defect order away from step = 6.000
Energy errors E_h-E1 in meV; h in nm
h        mean      h^2 law   channel    oxide      matched
0.10000  0.753655  0.793300   -8.29813    7.71824   6.973e-03
0.05000  0.193638  0.198325   -4.07957    3.93418   4.948e-04
0.02500  0.049014  0.049581   -2.02197    1.98560   3.298e-05
0.01250  0.012326  0.012395   -1.00648    0.99739   2.129e-06
0.00625  0.003090  0.003099   -0.50211    0.49984   1.348e-07
orders: mean 1.996, channel 1.003, oxide 0.997
order of matched scheme, h=0.025 to 0.0125 nm: 3.953
mesh for 0.1 meV by h^2 law: 0.0355 nm
smooth-field errors, h=0.1,0.05 nm: -9.151e-06, -5.747e-07 meV
smooth-field order = 3.993
order when psi vanishes at step = 4.004
error/h^2 law: slope jump only 1.00005, E2 0.99668
Neglected effects, rough estimates
oxide mass 0.4 m_e: shift -17.21 meV
rear barrier 4.0 eV, outer mass 1 m_e: shift -21.67 meV
Hartree screening, one subband: shift -31.71 meV
interface ramp 0.3 nm: shift 3.18 meV
nonparabolicity 0.221 /eV: shift -7.53 meV
WKB transmission 2.43e-08; level width 1.99e-06 meV
sheet density 4.974e+12 cm^-2; temperature 300 K
kT = 25.85 meV; Fermi level minus E1 = 56.81 meV
E2 filling / total density = 9.29e-09
oxide field / rough breakdown field (4 MV/cm) = 0.125
tests ok
```
